\section*{Oxide capacitance from the slope of a capacitance-voltage curve in accumulation}

\section{Two cases without a divided voltage}

Take a semiconductor surface on which a gate voltage acts directly, with no voltage lost in the insulator. The voltage $V$ then equals the band bending $\psi$. Let $\varphi=kT/e$ be the thermal voltage. Boltzmann statistics make the carrier density at the surface grow as $e^{\psi/\varphi}$. The thickness of the accumulated layer is a screening length, inversely proportional to the square root of that density. The charge is density times thickness, so it grows as the square root of the density, $Q\propto e^{V/2\varphi}$. Its derivative $C=dQ/dV$ has the same exponential, and
\begin{equation}
\frac{1}{C}\frac{dC}{dV}=\frac{1}{2\varphi}.
\end{equation}

In the opposite case the semiconductor responds like a metal and the whole voltage falls across the oxide. Then $C$ equals the oxide capacitance $C_{ox}$ and $dC/dV=0$.

A real capacitor divides its voltage between oxide and semiconductor. The two cases suggest the ends of a curve, at $C/C_{ox}\to0$ and $C/C_{ox}\to1$. In strong accumulation the curve joining them is a straight line, provided that the square root of the ratio is plotted:
\begin{equation}
\sqrt{\frac{|dC/dV|}{C}}=\frac{1}{\sqrt{2\varphi}}\left(1-\frac{C}{C_{ox}}\right).
\label{line}
\end{equation}
The root covers the whole ratio. With the root over $|dC/dV|$ alone, the left side would be $(1-C/C_{ox})/\sqrt{2\varphi C}$, which is not linear in $C$.

All capacitances and charges are per unit area, in SI units within the formulas. $V$ is the magnitude of the gate voltage measured from flat band, $\psi>0$ is the surface band bending into accumulation, and $Q>0$ is the magnitude of the semiconductor charge. For $n$-type material $V$ rises with the gate voltage; for $p$-type it rises as the gate voltage falls. The absolute value in (\ref{line}) covers both. The derivations use $n$-type material with ionized donors of density $N$ and permittivity $\epsilon$. Traps, leakage and series resistance are left out at first.

\section{First derivation: the surface capacitance}

Define $C_s=dQ/d\psi$. Gauss's law gives an oxide drop $Q/C_{ox}$, so $V=\psi+Q/C_{ox}$. Differentiation with respect to $Q$ gives
\begin{equation}
\frac1C=\frac1{C_{ox}}+\frac1{C_s},\qquad
\frac{C}{C_s}=1-\frac{C}{C_{ox}}.
\label{series}
\end{equation}
The second relation is the first multiplied by $C$ and rearranged.

The same charge increment can be written $dQ=C\,dV=C_s\,d\psi$, hence $d\psi/dV=C/C_s$. This is the share of a gate-voltage step that reaches the semiconductor. Differentiating the first relation in (\ref{series}) at fixed $C_{ox}$ gives $-dC/C^2=-dC_s/C_s^2$, or
\begin{equation}
\frac{dC}{C}=\frac{C}{C_s}\,\frac{dC_s}{C_s}.
\end{equation}
This is the share of a relative change in $C_s$ that appears in $C$. The same factor thus enters twice:
\begin{equation}
\frac1C\frac{dC}{dV}
=\frac{C}{C_s}\,\frac{d\ln C_s}{d\psi}\,\frac{d\psi}{dV}
=\left(1-\frac{C}{C_{ox}}\right)^2\frac{d\ln C_s}{d\psi}.
\label{identity}
\end{equation}
The square explains why a root is taken. No carrier statistics have been used yet; what is needed is that $Q$ depends on $\psi$ alone.

The last factor comes from Poisson's equation. Let $v(z)$ be the local band bending in units of $\varphi$, with $z$ measured into the semiconductor, and let $u=v(0)=\psi/\varphi$. The electron density is $Ne^v$ and the net charge density is $eN(1-e^v)$. Poisson's equation for the potential $\varphi v$ is therefore
\begin{equation}
v''=\frac{e^v-1}{L^2},\qquad L^2=\frac{\epsilon\varphi}{eN}.
\end{equation}
Multiply by $v'$ and integrate from the neutral interior, where $v=v'=0$:
\begin{equation}
\frac{v'^2}{2}=\frac{e^v-v-1}{L^2}.
\end{equation}
By Gauss's law $Q=\epsilon\varphi|v'(0)|$. With $F=e^u-u-1$,
\begin{equation}
Q=\frac{\epsilon\varphi}{L}\sqrt{2F},\qquad
C_s=\frac1\varphi\frac{dQ}{du}=\frac{Q}{2\varphi}\,\frac{e^u-1}{F}.
\end{equation}
Since $Q\propto F^{1/2}$, $C_s$ is proportional to $(e^u-1)F^{-1/2}$. Its logarithmic derivative is
\begin{equation}
\frac{d\ln C_s}{du}=\frac{e^u}{e^u-1}-\frac{e^u-1}{2F}.
\end{equation}
Write this as $g/2$, so that $d\ln C_s/d\psi=g/(2\varphi)$. Dividing numerators and denominators by $e^u$ and setting $q=e^{-u}$,
\begin{align}
g&=\frac{2}{1-q}-\frac{1-q}{1-(u+1)q}\\
&\simeq 2(1+q)-(1-q)\,[1+(u+1)q]\\
&\simeq 1-(u-2)e^{-u}.
\label{remainder}
\end{align}
The last two lines keep first order in $q$ and $uq$. When $ue^{-u}\ll1$, $g\to1$. Inserting $1/(2\varphi)$ in (\ref{identity}) and taking the positive root gives (\ref{line}).

\section{Second derivation: the charge profile}

The same line follows without a surface capacitance, from the shape of the electron layer. In strong accumulation electrons far outnumber donors near the surface, so the donor charge is dropped at the start. Let $n_s$ be the surface density. Boltzmann statistics give $n=n_se^{v-u}$, and Poisson's equation is $\varphi v''=en/\epsilon$. Try
\begin{equation}
n(z)=\frac{n_s}{(1+z/w)^2},\qquad v-u=-2\ln(1+z/w).
\end{equation}
Two derivatives give $v''=(2/w^2)(1+z/w)^{-2}$. The dependence on $z$ matches on both sides, and the prefactors require
\begin{equation}
w^2=\frac{2\epsilon\varphi}{en_s}.
\end{equation}
This is the solution whose field vanishes together with its density. The charge is
\begin{equation}
Q=e\int_0^\infty n\,dz=en_sw .
\end{equation}
Eliminating $n_s$ gives $w=2\epsilon\varphi/Q$, and then
\begin{equation}
n_s=\frac{Q}{ew}=\frac{Q^2}{2e\epsilon\varphi}.
\label{ns}
\end{equation}

The bulk enters through $n_s=Ne^{\psi/\varphi}$. Hence $\psi=\varphi\ln(n_s/N)=2\varphi\ln(Q/Q_0)$ with $Q_0=\sqrt{2e\epsilon\varphi N}$. The capacitance-voltage curve is now known in terms of the charge:
\begin{equation}
V=\frac{Q}{C_{ox}}+2\varphi\ln\frac{Q}{Q_0},\qquad
\frac1C=\frac{dV}{dQ}=\frac1{C_{ox}}+\frac{2\varphi}{Q}.
\label{vq}
\end{equation}
Differentiate $1/C$ with respect to $V$, using $dQ/dV=C$:
\begin{equation}
-\frac1{C^2}\frac{dC}{dV}=-\frac{2\varphi}{Q^2}\,C
\quad\Longrightarrow\quad
\frac1C\frac{dC}{dV}=\frac{2\varphi C^2}{Q^2}.
\end{equation}
The charge is not measured, but (\ref{vq}) gives $2\varphi/Q=1/C-1/C_{ox}$. Therefore
\begin{equation}
\frac1C\frac{dC}{dV}
=\frac{C^2}{2\varphi}\left(\frac1C-\frac1{C_{ox}}\right)^2
=\frac1{2\varphi}\left(1-\frac C{C_{ox}}\right)^2 ,
\end{equation}
whose root is (\ref{line}).

\section{What each derivation assumes}

Both assume Boltzmann carriers, a charge fixed by the band bending, and a constant $C_{ox}$. They differ in where the donors leave the argument. The first keeps them until the end and so yields the remainder (\ref{remainder}). The second discards them at once and cannot size its own error. In return it gives $V$ and $C$ as explicit functions of the charge, and the layer width $w$.

The second derivation also shows why so little about the semiconductor has to be known. Doping and permittivity enter (\ref{vq}) through $Q_0$, which adds a constant to $V$. A constant flat-band shift does the same. Neither survives differentiation. The zero of the line gives $C_{ox}$, and the ordinate at $C=0$ gives $1/\sqrt{2\varphi}$, hence the temperature.

The first derivation is the better start when the charge is still fixed by the band bending but no longer follows the Boltzmann form. With constant $C_{ox}$, identity (\ref{identity}) then remains, and a new $d\ln C_s/d\psi$ replaces the old one. To see which way the zero then moves, draw a line through two points $a$ and $b$ with $C_a<C_b$ and ordinates $y_a>y_b$. Its zero lies at
\begin{equation}
C_0=C_b+\frac{C_b-C_a}{y_a/y_b-1}.
\label{twopoint}
\end{equation}
At given capacitances only the ratio of ordinates matters. Lowering $y_a$ by the larger factor moves the zero up; lowering $y_b$ by the larger factor moves it down.

The law was tested by solving the nonlinear Poisson equation on a mesh, without its first integral, and differentiating the charge numerically. For $u$ from 8.5 to 10.5 and a 5 nm oxide, the intercept differed from $C_{ox}$ by about 0.01\% at $N=10^{15}$ cm$^{-3}$ and relative permittivity 10, and by about 0.004\% at $10^{16}$ cm$^{-3}$ and 12. This tests the mathematics of the Boltzmann model; real electrons would be degenerate at such bending.

\section{An oxide film on gallium oxide}

Consider 50 nm of Al$_2$O$_3$ on lightly doped $n$-type $\beta$-Ga$_2$O$_3$ at 300 K. The rough parameters are relative permittivities 8 and 10, $N=10^{15}$ cm$^{-3}$ and an electron mass of 0.28 free-electron masses. They give $C_{ox}=0.14167$ $\mu$F/cm$^2$ and $\varphi=25.85$ mV. The window runs from $u=4$ to $u=6$, or $V=0.238$ to 0.536 V. The mesh solution gives at its ends
\begin{align*}
C_a&=0.10452\ \mu\mathrm{F/cm^2}, & y_a&=1.1278\ \mathrm{V^{-1/2}},\\
C_b&=0.12495\ \mu\mathrm{F/cm^2}, & y_b&=0.5164\ \mathrm{V^{-1/2}}.
\end{align*}
Equation (\ref{twopoint}) gives
\begin{equation}
C_0=0.12495+\frac{0.02043}{2.184-1}=0.1422\ \mu\mathrm{F/cm^2}.
\end{equation}
A least-squares line through 41 points gives 0.14221 $\mu$F/cm$^2$, which is 0.38\% above $C_{ox}$ and corresponds to 49.8 nm. Taking the largest capacitance in the window for $C_{ox}$ would give 56.7 nm, 13\% too thick.

The small excess follows from the remainder. The mesh gives $g=0.957$ at the low end and 0.990 at the high end, so the ordinates are reduced by factors 0.978 and 0.995. The low-$C$ point is lowered more, and the zero moves up. The points depart from the fitted line by at most 0.54\% of the range of the ordinate: a nearly straight plot does not show that $g=1$.

The other end of the line is less accurate. The fitted ordinate at $C=0$ is 4.268 V$^{-1/2}$ against the ideal 4.398. It implies $\varphi=1/(2\times4.268^2)=27.4$ mV, or about 318 K instead of 300 K. The window lies at $C/C_{ox}=0.74$ to 0.88, so $C=0$ is a much longer extrapolation than $C_{ox}$.

If the temperature is known, (\ref{line}) gives $C_{ox}$ from a single point. At the top of the window,
\begin{equation}
C_{ox}\simeq\frac{0.12495}{1-0.5164/4.3978}=0.1416\ \mu\mathrm{F/cm^2},
\end{equation}
which is 0.07\% low. The bottom point gives 0.1406 $\mu$F/cm$^2$, 0.8\% low, because $g$ is farther from one there.

\section{When the assumptions fail}

\subsection{Degenerate carriers}

With donors neglected, the first integral for general statistics is $Q^2=2\epsilon p$, where $p$ is the electron pressure at the surface and $dp/du=kTn_s$. For $p=kTn_s$ this returns (\ref{ns}). Let $N_c$ be the effective density of states and $\zeta$ the classical surface density divided by $N_c$. For a parabolic band in three dimensions, to second order,
\begin{equation}
\frac{n_s}{N_c}=\zeta-\frac{\zeta^2}{2^{3/2}},\qquad
\frac{p}{kTN_c}=\zeta-\frac{\zeta^2}{2^{5/2}}.
\end{equation}
Because $2^{-3/2}-2^{-5/2}=2^{-5/2}$,
\begin{equation}
\frac{d\ln Q}{du}=\frac{kTn_s}{2p}\simeq\frac12\left(1-\frac{\zeta}{2^{5/2}}\right).
\end{equation}
$C_s$ is proportional to $Q$ times this expression. Since $d\zeta/du=\zeta$, the bracket contributes a further $-\zeta/2^{5/2}$ to the logarithmic derivative:
\begin{equation}
\frac{d\ln C_s}{du}\simeq\frac12\left(1-\frac{3\zeta}{2^{5/2}}\right)
\simeq\frac12(1-0.53\,\zeta).
\end{equation}
At the top of the window $\zeta=0.109$, which lowers the ordinate by about 3\%. At the bottom $\zeta$ is smaller by $e^2$. The zero must move down, and the Fermi-Dirac fit gives $-0.11\%$ relative to $C_{ox}$, against $+0.38\%$ for Boltzmann carriers.

In the deeply degenerate limit the law itself is lost. There $p\propto\psi^{5/2}$, with $\psi$ counted from the point where the band edge meets the Fermi level. Hence $Q\propto\psi^{5/4}$, $C_s\propto\psi^{1/4}$ and $d\ln C_s/d\psi=1/(4\psi)\propto C_s^{-4}$. With $x=C/C_{ox}$ and $C_s=C_{ox}x/(1-x)$, the ordinate is proportional to $(1-x)^3/x^2$. It still vanishes at $x=1$, but its tangent reaches zero at
\begin{equation}
x_0=x+\frac{x(1-x)}{2+x}.
\end{equation}
A tangent at $x=0.88$ would give $x_0=0.92$, an 8\% error. This figure is for a capacitor already deeply degenerate at $x=0.88$, which requires a thinner oxide than the 50 nm film considered here. It also treats the electrons as a local three-dimensional gas. With the mass and permittivity used here, the layer would be thinner than the Fermi wavelength, so confinement changes the power laws and the figure is only a rough guide. A higher bias therefore does not automatically improve the extrapolation.

\subsection{Traps that follow the signal}

A uniform trap density that responds at the measuring frequency adds a constant $C_{it}$ to $C_s$. The logarithmic derivative becomes
\begin{equation}
\frac{1}{2\varphi}\frac{C_s}{C_s+C_{it}}
=\frac1{2\varphi}\left[1-\frac{C_{it}}{C_{ox}}\frac{1-x}{x}\right],
\end{equation}
because (\ref{series}) now reads $C_s+C_{it}=C_{ox}x/(1-x)$. For $5\times10^{11}$ cm$^{-2}$eV$^{-1}$, $C_{it}=0.080$ $\mu$F/cm$^2$. The ordinate falls by about 10.5\% at $x=0.74$ and 4\% at $x=0.88$, so the zero moves up. Refitted over the same gate voltages, it lies 2.9\% above $C_{ox}$.

\subsection{Electrons kept off the wall}

A wave function that vanishes at the oxide leaves few electrons beside it. At flat band, $2\sin^2kz=1-\cos2kz$ averaged with the Boltzmann weight $e^{-\hbar^2k^2/2mkT}$ multiplies the density by
\begin{equation}
1-e^{-4\pi z^2/\lambda^2},\qquad \lambda^2=\frac{2\pi\hbar^2}{mkT}.
\end{equation}
The missing density has the effective thickness $d=\int_0^\infty e^{-4\pi z^2/\lambda^2}dz=\lambda/4$. To first order in $d$, the charge at given $\psi$ falls by $en_sd$; the missing charge lies within about $d$ of the plane where $\psi$ is held fixed, so it changes the potential deeper inside only by about $en_sd^2/\epsilon$, which is of second order. At given $Q$, $\psi$ must then rise by
\begin{equation}
\frac{en_sd}{C_s}=\frac{Q^2d/(2\epsilon\varphi)}{Q/(2\varphi)}=\frac{Qd}{\epsilon}.
\end{equation}
This is a series capacitor $\epsilon/d$. It keeps the line and moves its zero to $1/C_0=1/C_{ox}+\lambda/(4\epsilon)$.

Here $\lambda=8.1$ nm and $d=2.0$ nm, so first order predicts $-3.2\%$. The mesh calculation with the exclusion factor puts the zero $1.8\%$ below $C_{ox}$. Since the classical zero lies 0.38\% above $C_{ox}$, the shift due to exclusion is $-2.2\%$. First order needs $\lambda\ll w$, but $w=2\epsilon\varphi/Q$ is 8.5 nm at the top of the window, where $Q=0.054$ $\mu$C/cm$^2$. With a mass 100 times larger, $\lambda$ is ten times smaller and the fitted dead layer is 0.955 of $\lambda/4$. The exclusion factor belongs to flat band, so the $-1.8\%$ is an estimate. Solving the Schr\"odinger and Poisson equations self-consistently, with the same mass, a hard wall and Boltzmann occupation, puts the zero about $2.3\%$ below $C_{ox}$. The hard wall is itself an idealization: for a 1.5 eV barrier and an oxide mass near 0.3 the wave function enters the oxide by about 0.3 nm, and moving the node by that distance changes the figure to roughly $-1.9\%$.

\section{The model beside a real capacitor}

With all three effects together, and the flat-band exclusion factor for the wall, the intercept error is $+0.08\%$; the self-consistent hard-wall treatment gives about $-0.2\%$ instead. This is a cancellation, not a measure of accuracy: at 500 K, over the voltages that correspond to classical $u=4$ to 6, the combined error is $+2.7\%$, while the classical one is $+0.5\%$. A few per cent is the fairer uncertainty for these parameters. The result also depends on the light doping. At $10^{16}$ cm$^{-3}$, bending of $u=6$ would give $\zeta\simeq1.1$, so Boltzmann statistics would no longer hold at the top of the window. Real traps are not uniform in energy, and their density varies with processing; the assumed value alone moves the intercept by about 2.5\% of $C_{ox}$. Other losses are small by the following estimates, which leave out leakage through oxide defects and the resistance of contacts and substrate. The oxide field is 0.08 MV/cm, far below breakdown at roughly several MV/cm. For a 1.5 eV barrier the thermionic current estimate is $2\times10^{-20}$ A/cm$^2$. A 5 $\mu$m drift layer with mobility 100 cm$^2$/Vs changes $C$ by a fraction of about $6\times10^{-6}$ at 100 kHz. Thinner oxides are less forgiving: the first-order dead layer equals $2.03\times8/10=1.6$ nm of oxide, which is 3\% of 50 nm but 32\% of 5 nm. The remaining values are in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Donor density: 1.0e+15 cm^-3
Relative permittivity, semiconductor and oxide: 10.0, 8.0
Oxide thickness put in: 50.00 nm
Electron mass: 0.28 electron masses
Temperature: 300 K; thermal voltage: 25.852 mV
Bulk Debye length: 119.5 nm
Oxide capacitance put in: 0.14167 uF/cm2
Ideal ordinate at C=0: 4.3978 V^-1/2
Classical curve: V (V), u, C (uF/cm2), C/Cox, root (V^-1/2), ideal line
  0.2380  4.000  0.10452  0.7378  1.1278  1.1531
  0.3125  4.667  0.11265  0.7952  0.8884  0.9008
  0.3869  5.197  0.11817  0.8342  0.7225  0.7293
  0.4613  5.632  0.12208  0.8617  0.6040  0.6081
  0.5357  6.000  0.12495  0.8820  0.5164  0.5190
2 phi dlnCs/dpsi at window ends: 0.9567, 0.9898
First-order remainder formula there: 0.9634, 0.9901
Largest departure from fitted line: 0.54 % of root range
Fitted ordinate at C=0: 4.2682 V^-1/2
Temperature from that ordinate: 318.5 K
Thickness if largest C is taken for Cox: 56.69 nm
Fits: intercept (uF/cm2), thickness (nm), intercept error (%)
  Boltzmann, classical: 0.14221, 49.81, +0.38
  Fermi-Dirac: 0.14151, 50.06, -0.11
  wall exclusion: 0.13906, 50.94, -1.84
  interface traps: 0.14580, 48.58, +2.92
  all three: 0.14178, 49.96, +0.08
  Boltzmann, 500 K: 0.14237, 49.75, +0.49
  all three, 500 K: 0.14542, 48.71, +2.65
Strong-accumulation intercept errors, two test cases: +0.0142 %, +0.0042 %
Thermal wavelength: 8.13 nm; quarter of it: 2.03 nm
Intercept error from quarter-wave dead layer: -3.15 %
Heavy-carrier dead layer / quarter wavelength: 0.955
Effective density of states: 3.72e+18 cm^-3
Top classical surface density / density of states: 0.109
Trap density: 5.0e+11 cm^-2 eV^-1; trap capacitance: 0.0801 uF/cm2
Top accumulated charge: 0.0539 uC/cm2
Top oxide field: 0.0761 MV/cm; oxide drop: 0.381 V
Oxide barrier: 1.50 eV; oxide mass: 0.30 electron masses
log10 of tunnelling transmission: -139
Thermionic current density: 2.1e-20 A/cm2
Drift layer: 5.0 um; mobility: 100 cm2/Vs
Frequency: 100 kHz; series resistance: 0.0312 ohm cm2
omega R C: 2.45e-03; relative C error, its square: 6.0e-06
\end{verbatim}
